# Checkerboard ordering of bulky adsorbates by grand-canonical Monte Carlo: a numerical check

```python
"""Hard-core lattice gas on a periodic square lattice: no two adsorbates may
occupy nearest-neighbour sites; a permitted state with N adsorbates has weight
z**N (z = activity).  Result under test: checkerboard order begins near
z = 3.80 at coverage 0.368 (occupied sites / all sites).
m = (N_A - N_B)/(sites per sublattice) is the checkerboard order parameter and
U = 1 - <m^4>/(3 <m^2>^2) its Binder ratio.  Monte Carlo is compared with
complete enumeration and with transfer matrices.  xi = correlation length."""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.sparse.linalg import eigsh

REPLICAS = 64                       # one independent lattice per bit of a word
bitgen = np.random.SFC64(20817)
rng = np.random.Generator(np.random.SFC64(5113))
ALL_ONES = np.uint64(2**64 - 1)


# ---------------------------------------------------------------- Monte Carlo
def biased_words(numerator, fair):
    """Words whose bits are 1 with probability numerator / 2**len(fair)."""
    word = np.zeros_like(fair[0])
    for k in range(len(fair)):      # lowest binary digit first
        if (numerator >> k) & 1:
            word = fair[k] | word
        else:
            word = fair[k] & word
    return word


def neighbour_tables(L):
    i, j = np.indices((L, L))
    parity = (i + j) % 2
    label = np.zeros((L, L), dtype=np.int64)
    for s in (0, 1):
        label[parity == s] = np.arange(L * L // 2)
    tables = []
    for s in (0, 1):
        a, b = np.where(parity == s)
        tables.append(np.array([label[(a + 1) % L, b], label[(a - 1) % L, b],
                                label[a, (b + 1) % L], label[a, (b - 1) % L]]))
    return tables


def count_per_replica(words):
    bits = np.unpackbits(words.view(np.uint8)).reshape(len(words), REPLICAS)
    return bits.sum(axis=0, dtype=np.uint16)


def simulate(L, numerator, digits, sweeps, burn, every=10, live=None,
             ordered_start=True):
    """Sublattice heat bath; fill probability z/(1+z) = numerator/2**digits."""
    half = L * L // 2
    near = neighbour_tables(L)
    occ = [np.zeros(half, dtype=np.uint64) for _ in range(2)]
    if ordered_start:
        occ[0] = np.full(half, ALL_ONES)
        if live is not None:
            occ[0] = occ[0] & live[0]
    n_a, n_b = [], []
    for t in range(burn + sweeps):
        fair = bitgen.random_raw((2, digits, half))
        for s in (0, 1):
            blocked = np.bitwise_or.reduce(occ[1 - s][near[s]], axis=0)
            occ[s] = biased_words(numerator, fair[s]) & ~blocked
            if live is not None:
                occ[s] = occ[s] & live[s]
        if t >= burn and t % every == 0:
            n_a.append(count_per_replica(occ[0]))
            n_b.append(count_per_replica(occ[1]))
    return np.array(n_a, dtype=float), np.array(n_b, dtype=float)


def replica_sums(n_a, n_b, L, z_run, z_values):
    """Reweighted sums of 1, coverage, m^2, m^4 for every replica."""
    number = n_a + n_b
    m2 = ((n_a - n_b) / (L * L / 2))**2
    result = []
    for z in z_values:
        w = np.exp((number - number.mean()) * np.log(z / z_run))
        result.append([w.sum(0), (w * number).sum(0) / L**2,
                       (w * m2).sum(0), (w * m2 * m2).sum(0)])
    return np.array(result)         # shape (activities, 4, replicas)


def averages(sums):
    cover, m2, m4 = (sums[:, k] / sums[:, 0] for k in (1, 2, 3))
    return np.array([cover, m2, 1 - m4 / (3 * m2**2)])


def jackknife(estimator, *sums):
    totals = [s.sum(axis=-1) for s in sums]
    left_out = np.array([estimator(*[t - s[..., r]
                                     for t, s in zip(totals, sums)])
                         for r in range(REPLICAS)])
    error = np.sqrt((REPLICAS - 1) * left_out.var(axis=0))
    return estimator(*totals), error


def order_and_cover(n_a, n_b, L):
    return (np.abs(n_a - n_b).mean() / (L * L / 2), (n_a + n_b).mean() / L**2)


# ------------------------------------------------------------ transfer matrix
POP = np.array([bin(k).count("1") for k in range(2**14)])


def row_couplings(L, repulsion=None, attraction=0.0):
    """Row-to-row weights without activity; energies are in units of kT.
    repulsion=None means strict exclusion; attraction acts on diagonals."""
    s = np.arange(2**L)
    shifted = ((s << 1) | (s >> (L - 1))) & (2**L - 1)
    inside = POP[s & shifted]
    if repulsion is None:
        keep = inside == 0
        s, shifted, inside = s[keep], shifted[keep], inside[keep]
    between = POP[s[:, None] & s[None, :]]
    if repulsion is None:
        coupling = (between == 0).astype(float)
    else:
        coupling = np.exp(-repulsion * (between + (inside[:, None]
                                                  + inside[None, :]) / 2))
    if attraction:
        diagonal = (POP[s[:, None] & shifted[None, :]]
                    + POP[shifted[:, None] & s[None, :]])
        coupling = coupling * np.exp(attraction * diagonal)
    return L, coupling, POP[s]


def matrix(parts, z):
    L, coupling, n = parts
    root = z**(n / 2)
    return coupling * root[:, None] * root[None, :]


def extreme_states(parts, z):
    T = matrix(parts, z)
    if len(T) <= 400:
        values, vectors = np.linalg.eigh(T)
    else:
        start = np.random.default_rng(7).random(len(T))
        values, vectors = eigsh(T, k=2, which="BE", v0=start)
    top = np.argmax(values)
    return values.min(), values[top], vectors[:, top]


def width_over_xi(parts, z):
    low, high, _ = extreme_states(parts, z)
    return parts[0] * np.log(high / abs(low))


def strip_cover(parts, z):
    vector = extreme_states(parts, z)[2]
    return (vector**2 @ parts[2]) / parts[0]


def torus_cover(parts, z):
    L = parts[0]
    values, vectors = np.linalg.eigh(matrix(parts, z))
    weight = (values / values.max())**L
    return (weight @ (vectors**2).T @ parts[2]) / (L * weight.sum())


def crossing(small, large):
    return brentq(lambda z: width_over_xi(small, z) - width_over_xi(large, z),
                  1.0, 8.0, xtol=1e-8)


strips = {L: row_couplings(L) for L in (6, 8, 10, 12, 14)}
cross = {L: crossing(strips[L], strips[L + 2]) for L in (6, 8, 10, 12)}


def extrapolate(L1, L2):            # leading shift taken as (mean width)^-3
    a, b = (L1 + 1)**3, (L2 + 1)**3
    return (b * cross[L2] - a * cross[L1]) / (b - a)


z_previous, z_c = extrapolate(8, 10), extrapolate(10, 12)
theta_c = strip_cover(strips[14], z_c)
gap_ratio = width_over_xi(strips[14], z_c) / (np.pi / 4)
assert abs(z_c - z_previous) < 0.002
assert abs(z_c - 3.80) < 0.005 and abs(theta_c - 0.368) < 0.001
assert abs(gap_ratio - 1) < 0.02    # Ising universality class
print("TRANSFER MATRIX")
for L in cross:
    print(f"crossing activity, widths {L} and {L+2}: {cross[L]:.5f}")
print(f"extrapolated z_c: {z_c:.5f} (previous pair {z_previous:.5f})")
print(f"coverage at z_c, widths 10, 12, 14: {strip_cover(strips[10], z_c):.5f}"
      f" {strip_cover(strips[12], z_c):.5f} {theta_c:.5f}")
print(f"(L/xi)/(pi/4) at z_c, width 14: {gap_ratio:.5f}")
amp = [L * (torus_cover(strips[L], z_c) - theta_c) for L in (8, 12)]
assert abs(amp[0] / amp[1] - 1) < 0.2
print(f"L*(torus coverage - theta_c), L = 8, 12: {amp[0]:.4f} {amp[1]:.4f}")

# ------------------------------------------- sampler against complete counting
numerator, digits = 405, 9
z_run = numerator / (2**digits - numerator)
states = ((np.arange(2**16)[:, None] >> np.arange(16)) & 1).reshape(-1, 4, 4)
clash = sum((states & np.roll(states, 1, axis=ax)).sum(axis=(1, 2))
            for ax in (1, 2))
states = states[clash == 0]
sign = 1 - 2 * (np.indices((4, 4)).sum(axis=0) % 2)
number = states.sum(axis=(1, 2))
m = (states * sign).sum(axis=(1, 2)) / 8
weight = z_run**number / (z_run**number).sum()
exact4 = np.array([weight @ number / 16, weight @ m**2,
                   1 - (weight @ m**4) / (3 * (weight @ m**2)**2)])
run4 = simulate(4, numerator, digits, 10000, 500)
mc4, err4 = jackknife(lambda s: averages(s)[:, 0],
                      replica_sums(*run4, 4, z_run, [z_run]))
assert np.all(np.abs(mc4 - exact4) < 5 * err4) and err4.max() < 0.01
print("MONTE CARLO")
print(f"run activity: {z_run:.5f}; fill probability {numerator/2**digits:.6f}")
print(f"4x4 permitted states: {len(states)}")
for name, a, b, e in zip(("coverage", "<m^2>", "U"), exact4, mc4, err4):
    print(f"4x4 {name}: exact {a:.5f}, Monte Carlo {b:.5f} +- {e:.5f}")

# ------------------------------------------------- locating the ordering point
z_grid = np.linspace(3.5, 4.1, 25)
run12 = simulate(12, numerator, digits, 30000, 2000)
run24 = simulate(24, numerator, digits, 60000, 5000)
sums12 = replica_sums(*run12, 12, z_run, z_grid)
sums24 = replica_sums(*run24, 24, z_run, z_grid)


def binder_crossing(s12, s24):
    c12, _, u12 = averages(s12)
    c24, _, u24 = averages(s24)
    d = u24 - u12
    k = np.flatnonzero((d[:-1] < 0) & (d[1:] >= 0))[0]
    f = -d[k] / (d[k + 1] - d[k])
    at = [q[k] + f * (q[k + 1] - q[k]) for q in (z_grid, c12, c24, u24)]
    return np.array(at + [2 * at[2] - at[1]])


found, err = jackknife(binder_crossing, sums12, sums24)
cover12, e12 = jackknife(lambda s: averages(s)[0, 0],
                         replica_sums(*run12, 12, z_run, [z_run]))
exact12 = torus_cover(strips[12], z_run)
assert abs(cover12 - exact12) < 5 * e12
# The small added allowances cover finite-size shifts left at L = 12 and 24.
assert err[0] < 0.06 and abs(found[0] - z_c) < 4 * err[0] + 0.02
assert abs(found[4] - theta_c) < 4 * err[4] + 0.002
print(f"12x12 coverage: exact {exact12:.5f}, "
      f"Monte Carlo {cover12:.5f} +- {e12:.5f}")
for name, k in (("Binder crossing activity, L = 12 and 24", 0),
                ("coverage there, L = 12", 1), ("coverage there, L = 24", 2),
                ("U there", 3), ("coverage extrapolated in 1/L", 4)):
    print(f"{name}: {found[k]:.4f} +- {err[k]:.4f}")

# ------------------------------------------------------ both sides of the point
clean = {}
for num, dig in ((1, 1), (13, 4), (7, 3)):
    z = num / (2**dig - num)
    clean[z] = order_and_cover(*simulate(24, num, dig, 5000, 2000), 24)
    strip = strip_cover(strips[12], z)
    if num != 13:                   # far from z_c the width hardly matters
        assert abs(clean[z][1] - strip) < 0.002
    print(f"z = {z:.4f}: L=24 coverage {clean[z][1]:.4f}, "
          f"strip {strip:.4f}, <|m|> {clean[z][0]:.4f}")
assert clean[1.0][0] < 0.15 and clean[7.0][0] > 0.7

# ------------------------------------------------- irreversible random filling
jam_cover, jam_order = [], []
L = 100
for _ in range(20):
    filled = [[0] * L for _ in range(L)]
    for site in rng.permutation(L * L).tolist():
        i, j = divmod(site, L)
        if not (filled[i - 1][j] or filled[(i + 1) % L][j]
                or filled[i][j - 1] or filled[i][(j + 1) % L]):
            filled[i][j] = 1
    filled = np.array(filled)
    signs = 1 - 2 * (np.indices((L, L)).sum(axis=0) % 2)
    jam_cover.append(filled.mean())
    jam_order.append(abs((filled * signs).sum()) / (L * L / 2))
assert abs(np.mean(jam_cover) - theta_c) < 0.01 and np.mean(jam_order) < 0.1
print(f"irreversible filling, L=100: coverage {np.mean(jam_cover):.4f} +- "
      f"{np.std(jam_cover, ddof=1)/np.sqrt(20):.4f}, "
      f"<|m|> {np.mean(jam_order):.4f}")

# ------------------------------------ example: molecular TiCl4 on OH-rich silica
spacing, temperature, energy, amplitude = 0.46e-9, 400.0, 0.70, 0.020e-9
liquid_density = 1.7e3              # kg/m^3, near room temperature; lower at 400 K
mass = (47.867 + 4 * 35.45) * const.atomic_mass
diameter = (np.sqrt(2) * mass / liquid_density)**(1 / 3)   # close packing
assert spacing < diameter < np.sqrt(2) * spacing
kT = const.k * temperature
kT_eV = kT / const.e


def pressure(z, T):
    """Gas pressure in Pa; site spring constants do not change with T."""
    rms = amplitude * np.sqrt(T / temperature)
    volume = (2 * np.pi)**1.5 * rms**3
    return z * const.k * T / volume * np.exp(-energy * const.e / (const.k * T))


p_c = pressure(z_c, temperature)
print("EXAMPLE (rough inputs, no attraction between molecules)")
print(f"site spacing {spacing*1e9:.2f} nm, diagonal "
      f"{np.sqrt(2)*spacing*1e9:.3f} nm, diameter {diameter*1e9:.3f} nm")
print(f"liquid density {liquid_density/1e3:.1f} g/cm3, "
      f"molecular mass {mass/const.atomic_mass:.2f} u")
print(f"T {temperature:.0f} K, kT {kT_eV*1e3:.2f} meV, "
      f"energy {energy:.2f} eV, rms amplitude {amplitude*1e9:.3f} nm")
print(f"free volume: {(2*np.pi)**1.5*(amplitude*1e9)**3:.4e} nm^3")
print(f"ordering pressure: {p_c/const.torr:.3f} Torr = {p_c:.1f} Pa")
print(f"ordering pressure at 380 K, 420 K: {pressure(z_c,380)/const.torr:.3f}"
      f" {pressure(z_c,420)/const.torr:.3f} Torr")
print(f"molecules at ordering: {theta_c/(spacing*1e9)**2:.3f} nm^-2; "
      f"full checkerboard {0.5/(spacing*1e9)**2:.3f} nm^-2")
print(f"pressure for z = 13/3: {pressure(13/3,temperature)/const.torr:.3f} Torr")

# ------------------------------------------------------ response to trial perturbations
# The 10 meV attraction is only a trial value.  Diagonal TiCl4 pairs may attract
# by roughly 60-70 meV, which would lower the ordering activity, and with it the
# ordering pressure of the example, more than a hundredfold.
attract_eV, repel_eV = 0.010, 0.20
attracted = crossing(*[row_couplings(L, attraction=attract_eV / kT_eV)
                       for L in (6, 8)])
softened = crossing(*[row_couplings(L, repulsion=repel_eV / kT_eV)
                      for L in (6, 8)])
nearly_hard = crossing(*[row_couplings(L, repulsion=30.0) for L in (6, 8)])
assert abs(nearly_hard - cross[6]) < 1e-3 and attracted < cross[6]
print("NEGLECTED EFFECTS (trial sizes; real attraction may be far stronger)")
print(f"diagonal attraction {attract_eV*1e3:.0f} meV: z_c (widths 6, 8) "
      f"{cross[6]:.4f} -> {attracted:.4f}")
print(f"finite repulsion {repel_eV:.2f} eV: z_c (widths 6, 8) "
      f"{cross[6]:.4f} -> {softened:.4f}")
live = [biased_words(7, bitgen.random_raw((3, 288))) for _ in range(2)]
damaged = [order_and_cover(*simulate(24, 13, 4, 5000, 2000, live=live,
                                     ordered_start=start), 24)
           for start in (True, False)]
assert max(d[0] for d in damaged) < 7 / 8 * clean[13 / 3][0]
print(f"1/8 of sites missing, z = 13/3, L=24: <|m|> {damaged[0][0]:.4f} "
      f"(ordered start), {damaged[1][0]:.4f} (empty start)")
print(f"  coverage of all sites {damaged[0][1]:.4f}, {damaged[1][1]:.4f}")
libration = 0.20                    # rad, rms about each of three axes
rotation_factor = 8 * np.pi**2 / (12 * (2 * np.pi)**1.5 * libration**3)
print(f"rotation frozen to {libration:.2f} rad rms: pressure x "
      f"{rotation_factor:.1f}, same as {kT_eV*np.log(rotation_factor):.3f} eV")
quantum = const.hbar * np.sqrt(kT / mass) / amplitude / kT
ratio = (quantum / (2 * np.sinh(quantum / 2)))**3
print(f"vibration quantum {quantum*kT_eV*1e3:.2f} meV; "
      f"quantum/classical partition function {ratio:.5f}")
arrival = p_c * spacing**2 / np.sqrt(2 * np.pi * mass * kT)
stay = z_c / arrival                # detailed balance, sticking probability 1
barrier, attempt = 0.90, 1e13
react = np.exp(barrier / kT_eV) / attempt
print(f"desorption time {stay*1e6:.2f} us (sticking 1, no attraction)")
print(f"reaction time {react*1e3:.1f} ms (barrier {barrier:.2f} eV, "
      f"attempt rate {attempt:.0e} 1/s); ratio {react/stay:.0f}")
print("tests ok")
```

Output:

```
TRANSFER MATRIX
crossing activity, widths 6 and 8: 3.81659
crossing activity, widths 8 and 10: 3.80565
crossing activity, widths 10 and 12: 3.80133
crossing activity, widths 12 and 14: 3.79929
extrapolated z_c: 3.79616 (previous pair 3.79609)
coverage at z_c, widths 10, 12, 14: 0.36772 0.36773 0.36773
(L/xi)/(pi/4) at z_c, width 14: 0.99873
L*(torus coverage - theta_c), L = 8, 12: 0.0784 0.0782
MONTE CARLO
run activity: 3.78505; fill probability 0.791016
4x4 permitted states: 743
4x4 coverage: exact 0.38720, Monte Carlo 0.38717 +- 0.00035
4x4 <m^2>: exact 0.61100, Monte Carlo 0.61079 +- 0.00121
4x4 U: exact 0.60947, Monte Carlo 0.60930 +- 0.00044
12x12 coverage: exact 0.37384, Monte Carlo 0.37391 +- 0.00015
Binder crossing activity, L = 12 and 24: 3.7910 +- 0.0174
coverage there, L = 12: 0.3741 +- 0.0007
coverage there, L = 24: 0.3709 +- 0.0007
U there: 0.6121 +- 0.0017
coverage extrapolated in 1/L: 0.3676 +- 0.0007
z = 1.0000: L=24 coverage 0.2265, strip 0.2266, <|m|> 0.0652
z = 4.3333: L=24 coverage 0.3907, strip 0.3862, <|m|> 0.7206
z = 7.0000: L=24 coverage 0.4340, strip 0.4332, <|m|> 0.8602
irreversible filling, L=100: coverage 0.3640 +- 0.0006, <|m|> 0.0212
EXAMPLE (rough inputs, no attraction between molecules)
site spacing 0.46 nm, diagonal 0.651 nm, diameter 0.640 nm
liquid density 1.7 g/cm3, molecular mass 189.67 u
T 400 K, kT 34.47 meV, energy 0.70 eV, rms amplitude 0.020 nm
free volume: 1.2600e-04 nm^3
ordering pressure: 1.891 Torr = 252.1 Pa
ordering pressure at 380 K, 420 K: 0.666 4.853 Torr
molecules at ordering: 1.738 nm^-2; full checkerboard 2.363 nm^-2
pressure for z = 13/3: 2.158 Torr
NEGLECTED EFFECTS (trial sizes; real attraction may be far stronger)
diagonal attraction 10 meV: z_c (widths 6, 8) 3.8166 -> 1.4471
finite repulsion 0.20 eV: z_c (widths 6, 8) 3.8166 -> 3.8649
1/8 of sites missing, z = 13/3, L=24: <|m|> 0.2308 (ordered start), 0.2311 (empty start)
  coverage of all sites 0.3315, 0.3316
rotation frozen to 0.20 rad rms: pressure x 52.2, same as 0.136 eV
vibration quantum 4.36 meV; quantum/classical partition function 0.99800
desorption time 7.44 us (sticking 1, no attraction)
reaction time 21.9 ms (barrier 0.90 eV, attempt rate 1e+13 1/s); ratio 2937
tests ok
```
